# The soft-divergent one-loop triangle with two unequal masses

A photon exchanged between two on-shell charged legs of masses \(m_1\) and \(m_2\) leads to the scalar triangle integral

\[
C_0=\frac{1}{i\pi^2}\int\! \frac{d^4q}{[q^2-\lambda^2+i\varepsilon]\,[(q+p_1)^2-m_1^2+i\varepsilon]\,[(q+p_2)^2-m_2^2+i\varepsilon]},
\]

with \(p_1^2=m_1^2\), \(p_2^2=m_2^2\) and \(s=(p_1-p_2)^2\). For a strictly massless photon it diverges at small \(q\), where the three denominators behave as \(q^2\), \(2q\cdot p_1\) and \(2q\cdot p_2\). The small photon mass \(\lambda\) regulates this divergence. Up to terms that vanish as \(\lambda\to0\) at fixed \(s\) away from threshold, the Beenakker–Denner form is

\[
\begin{aligned}
C_0=\frac{x_s}{m_1m_2(1-x_s^2)}\Big\{&\ln x_s\Big[-\tfrac12\ln x_s+2\ln(1-x_s^2)+\ln\frac{m_1m_2}{\lambda^2}\Big]-\frac{\pi^2}{6}+\mathrm{Li}_2(x_s^2)\\
&+\tfrac12\ln^2\frac{m_1}{m_2}+\mathrm{Li}_2\Big(1-x_s\frac{m_1}{m_2}\Big)+\mathrm{Li}_2\Big(1-x_s\frac{m_2}{m_1}\Big)\Big\},
\end{aligned}
\]

\[
x_s=-\frac{1-\beta}{1+\beta},\qquad \beta=\sqrt{\frac{s-(m_1+m_2)^2}{s-(m_1-m_2)^2}},\qquad s\to s+i\varepsilon .
\]

Masses and momenta stand for \(mc^2\) and \(pc\), so \(C_0\) is an inverse energy squared; multiplying by \((\hbar c)^2\) gives the same integral over wave vectors, an area. The dilogarithm is \(\mathrm{Li}_2(z)=-\int_0^z dy\,\ln(1-y)/y\). Below, \(x\) means \(x_s\), \(r=m_1/m_2\), \(L=\ln(m_1m_2/\lambda^2)\), and \(T\) is the content of the braces.

Give the photon denominator the Feynman weight \(1-\rho\) and the other two \(\rho u\) and \(\rho(1-u)\), with \(\rho,u\in[0,1]\) and Jacobian \(\rho\). On shell, \((q+p_i)^2-m_i^2=q^2+2q\cdot p_i\), so the weighted sum of denominators is \((q+K)^2-\Delta\), where \(K=\rho[up_1+(1-u)p_2]\) and

\[
\Delta=\rho^2P(u)+(1-\rho)\lambda^2,\qquad
P=m_1^2u^2+m_2^2(1-u)^2+(m_1^2+m_2^2-s)\,u(1-u),
\]

because \(2p_1\cdot p_2=m_1^2+m_2^2-s\). Shift to \(l=q+K\) and rotate \(l_0=il_4\). With \(w=l_E^2\),

\[
\int\frac{d^4l}{(l^2-\Delta+i\varepsilon)^3}=-i\pi^2\int_0^\infty\frac{w\,dw}{(w+\Delta)^3}=-\frac{i\pi^2}{2\Delta}.
\]

The factor 2 in Feynman's formula for three denominators cancels the one half:

\[
C_0=-\int_0^1\!du\int_0^1\!\frac{\rho\,d\rho}{\rho^2P+(1-\rho)\lambda^2-i\varepsilon}.
\]

Since \(\partial\Delta/\partial\rho=2\rho P-\lambda^2\), we may write \(\rho/\Delta=(\partial_\rho\Delta+\lambda^2)/(2P\Delta)\). The first part integrates to \(\ln(P/\lambda^2)/(2P)\). The second comes from \(\rho\sim\lambda\); setting \(\rho=\lambda\sigma\) gives \(\frac{\lambda}{2P}\int_0^\infty d\sigma/(P\sigma^2+1)=\pi\lambda/(4P^{3/2})\) at leading order. Hence

\[
C_0=-\int_0^1\!du\,\frac{\ln(P/\lambda^2)}{2P}-\frac{\pi\lambda}{4}\int_0^1\frac{du}{P^{3/2}}+\dots ,
\]

and the first term is the one to evaluate. The second is the leading error made by dropping the photon mass elsewhere.

The variable \(x\) factorizes \(P\). From the definition of \(\beta\), \(1-\beta^2=4m_1m_2/[s-(m_1-m_2)^2]\) and \(1+\beta^2=2(s-m_1^2-m_2^2)/[s-(m_1-m_2)^2]\), so

\[
x+\frac1x=-\frac{2(1+\beta^2)}{1-\beta^2}=\frac{m_1^2+m_2^2-s}{m_1m_2},
\qquad
P=\big[m_1u+m_2x(1-u)\big]\Big[m_1u+\frac{m_2}{x}(1-u)\Big].
\]

Take first \(s<(m_1-m_2)^2\), where \(\beta>1\), \(0<x<1\) and \(P>0\). Substitute \(t=m_1u/[m_2(1-u)]\), that is \(u=m_2t/(m_1+m_2t)\) and \(du=m_1m_2\,dt/(m_1+m_2t)^2\). Then

\[
P=\frac{m_1^2(t+x)(t+1/x)}{(t+r)^2},\qquad
\frac{du}{P}=\frac{dt}{m_1m_2(t+x)(t+1/x)}=\frac{x}{m_1m_2(1-x^2)}\,k(t)\,dt,
\]

with \(k(t)=1/(t+x)-1/(t+1/x)\) and \(\int_0^\infty k\,dt=-2\ln x\). The logarithm of \(P\) splits into three pieces of one type, \(F(c)=\int_0^\infty dt\,k(t)\ln(t+c)\):

\[
C_0=-\frac{x}{2m_1m_2(1-x^2)}\Big\{-2\ln x\,\ln\frac{m_1^2}{\lambda^2}+F(x)+F(1/x)-2F(r)\Big\}.
\]

To find \(F\), differentiate and use \(\int_0^\infty dt/[(t+a)(t+c)]=\ln(c/a)/(c-a)\):

\[
F'(c)=\frac{\ln(c/x)}{c-x}-\frac{\ln(cx)}{c-1/x}
=\frac{d}{dc}\Big[\mathrm{Li}_2(1-cx)-\mathrm{Li}_2(1-c/x)\Big],
\]

where the last step uses \(\frac{d}{dv}\mathrm{Li}_2(1-v)=\ln v/(1-v)\). The integration constant is zero: the bracket vanishes at \(c=0\), and so does \(F(0)=\int k\ln t\,dt\), because \(t\to1/t\) leaves \(k\,dt\) unchanged and reverses the sign of \(\ln t\). Therefore \(F(c)=\mathrm{Li}_2(1-cx)-\mathrm{Li}_2(1-c/x)\), and with \(\mathrm{Li}_2(0)=0\),

\[
F(x)+F(1/x)-2F(r)=\mathrm{Li}_2(1-x^2)-\mathrm{Li}_2(1-x^{-2})-2\,\mathrm{Li}_2(1-rx)+2\,\mathrm{Li}_2(1-r/x).
\]

Two identities bring this to the stated form:

\[
\mathrm{Li}_2(1-v)+\mathrm{Li}_2(1-1/v)=-\tfrac12\ln^2v,\qquad
\mathrm{Li}_2(v)+\mathrm{Li}_2(1-v)=\tfrac{\pi^2}{6}-\ln v\ln(1-v).
\]

In each, both sides have the same derivative; they agree at \(v=1\) in the first and at \(v\to0\) in the second, where \(\mathrm{Li}_2(1)=\pi^2/6\). The first, used for \(v=x^2\) and \(v=r/x\), turns minus one half of the sum into

\[
-\mathrm{Li}_2(1-x^2)-\ln^2x+\mathrm{Li}_2(1-rx)+\mathrm{Li}_2(1-x/r)+\tfrac12(\ln r-\ln x)^2 .
\]

The squared logarithms add up to \(-\frac12\ln^2x+\frac12\ln^2r-\ln r\ln x\). The last of these combines with \(\ln x\ln(m_1^2/\lambda^2)\) into \(L\ln x\). The second identity gives \(-\mathrm{Li}_2(1-x^2)=-\pi^2/6+2\ln x\ln(1-x^2)+\mathrm{Li}_2(x^2)\). This is the result for \(0<x<1\).

For other \(s\), put \(x=|x|e^{i\varphi}\). Then \(\mathrm{Im}\,s=m_1m_2(1/|x|-|x|)\sin\varphi\), so the upper half \(s\) plane corresponds to the upper half of the unit disc. There \(x\) is not real and \(|x^2|<1\), hence no principal logarithm or dilogarithm in the formula meets its cut. In the parameter integral \(\mathrm{Im}\,P=-u(1-u)\,\mathrm{Im}\,s<0\), so \(P\) has no zero and \(\ln P\) is analytic too. Both sides agree on the boundary segment \(0<x<1\) and therefore throughout the half disc. Between \((m_1-m_2)^2\) and \((m_1+m_2)^2\), \(x\) lies on the unit circle; above threshold \(x=-X+i0\) with \(X=(1-\beta)/(1+\beta)\).

At the pseudothreshold \(s=(m_1-m_2)^2\) the prefactor diverges, but \(C_0\) does not. Let \(x=1-\eta\). The logarithmic terms give \(-\eta(2\ln2\eta+L)\), and \(\mathrm{Li}_2(x^2)=\pi^2/6+2\eta\ln2\eta-2\eta\) to this order. The last two dilogarithms sum to \(-\frac12\ln^2r+\eta\frac{r+1}{r-1}\ln r\). All constants and all \(\eta\ln\eta\) terms cancel, and the prefactor \(1/(2\eta m_1m_2)\) leaves

\[
C_0=\frac{1}{2m_1m_2}\Big[-\ln\frac{m_1m_2}{\lambda^2}-2+\frac{m_1+m_2}{m_1-m_2}\ln\frac{m_1}{m_2}\Big].
\]

For equal masses the last term tends to 2, giving \(-\ln(m^2/\lambda^2)/(2m^2)\), as follows directly from \(P=m^2\) at \(s=0\).

Above threshold, \(\ln x=\ln X+i\pi\). The second identity at \(v=-rX+i0\) gives \(\mathrm{Im}\,\mathrm{Li}_2(1+rX-i0)=-\pi\ln(1+rX)\), and likewise with \(r\to1/r\). Thus

\[
\mathrm{Im}\,T=\pi\ln\frac{(1-X^2)^2\,m_1m_2}{X\lambda^2(1+rX)(1+X/r)} .
\]

From \(s=m_1^2+m_2^2+m_1m_2(X+1/X)\) one finds \((1+rX)(1+X/r)=Xs/(m_1m_2)\). Also \(m_1m_2(1/X-X)=2p\sqrt s\), where \(p\) is the centre-of-mass momentum of two particles of masses \(m_1,m_2\), since the squares of both sides equal \((s-m_1^2-m_2^2)^2-4m_1^2m_2^2\). The argument becomes \(4p^2/\lambda^2\), the prefactor is \(-1/(2p\sqrt s)\), and

\[
\mathrm{Im}\,C_0=-\frac{\pi}{p\sqrt s}\ln\frac{2p}{\lambda}.
\]

The same follows from unitarity. Replacing the two massive propagators by \(-2\pi i\,\delta_+\) gives \(\mathrm{Im}\,C_0=2\int d^4q\,\delta_+\delta_+/(q^2-\lambda^2)\). The two-particle phase space is \(\frac{\pi p}{2\sqrt s}\int_{-1}^1dz\), with \(z\) the cosine of the scattering angle, and \(q^2=-2p^2(1-z)\). The angular integral yields \(-\frac{\pi}{2p\sqrt s}\ln(1+4p^2/\lambda^2)\), which reduces to the above for \(\lambda\ll p\). The infrared logarithm in the imaginary part thus comes from forward rescattering of two real particles.

Now let \(\beta\to0\). The prefactor is \(-(1-\beta^2)/(4\beta m_1m_2)\), so \(T\) is needed through order \(\beta\). With \(\ln X=-2\beta+O(\beta^3)\), its real part is assembled as follows. The square \(-\frac12\ln^2x\) gives \(\pi^2/2\). The next two terms give \(-4\beta\ln4\beta-2\beta L\). Since \(1-X^2\simeq4\beta\), \(\mathrm{Li}_2(X^2)=\pi^2/6+4\beta\ln4\beta-4\beta\), and the \(\beta\ln\beta\) terms cancel. For the last two dilogarithms at \(X=1\), the first identity with \(v=-r\) gives a real part \(\frac12(\pi^2-\ln^2r)\); their derivative with respect to \(X\) has real part \(\frac{1-r}{1+r}\ln r\), to be multiplied by \(-2\beta\). In total,

\[
\mathrm{Re}\,T=\pi^2-2\beta\Big[L+2-\frac{m_1-m_2}{m_1+m_2}\ln\frac{m_1}{m_2}\Big]+O(\beta^3).
\]

The terms of order \(\beta^2\) cancel as well. For the imaginary part, \(p=\beta[s-(m_1-m_2)^2]/(2\sqrt s)=2\mu\beta[1+O(\beta^2)]\), with \(\mu=m_1m_2/(m_1+m_2)\) the reduced mass. Hence

\[
C_0=-\frac{\pi^2+2\pi i\ln(4\mu\beta/\lambda)}{4\beta m_1m_2}+\frac{1}{m_1m_2}\Big[1+\tfrac12\ln\frac{m_1m_2}{\lambda^2}-\frac{m_1-m_2}{2(m_1+m_2)}\ln\frac{m_1}{m_2}\Big]+O(\beta\ln\beta).
\]

The \(1/\beta\) is the Coulomb singularity of one-photon exchange. In the \(t\) plane the integrand is singular at \(X-i0\) and \(1/X+i0\), on opposite sides of the path; at threshold the two points meet at \(t=1\) and pinch it. The \(\pi^2/\beta\) term does not depend on \(\lambda\), whereas the imaginary \(1/\beta\) term does. If \(C_0\) multiplies a real coefficient and interferes with a real lowest-order amplitude, the imaginary term drops out at this order.

Near \(x=-1\) every ingredient of \(T\) is a power series in \(\beta\), possibly multiplied by \(\ln\beta\), so the expansion continues to \(\beta=i|\beta|\) just below threshold. There \(2\pi i\ln i=-\pi^2\) cancels the \(\pi^2\), and the singular part becomes the real quantity \(-\pi\ln(4\mu|\beta|/\lambda)/(2|\beta|m_1m_2)\).

The singular part requires \(\lambda\ll\mu|\beta|\). The constant term requires the stronger condition \(\lambda\ll\mu|\beta|^2\), because near threshold the neglected term linear in \(\lambda\) has magnitude \(\pi\lambda/(8\mu|\beta|^2m_1m_2)\). If instead \(\lambda\) is held fixed and \(s=(m_1+m_2)^2\), then \(P=(m_1+m_2)^2(u-u_0)^2\) with \(u_0=m_2/(m_1+m_2)\). For small \(\lambda\) the \(u\) integral may be extended to the whole line, where it equals \(\pi/[\rho(m_1+m_2)\lambda\sqrt{1-\rho}]\). Since \(\int_0^1d\rho/\sqrt{1-\rho}=2\),

\[
C_0\big|_{\rm threshold}\simeq-\frac{2\pi}{(m_1+m_2)\lambda}.
\]

The photon mass then cuts off the Coulomb singularity, and the soft divergence is a power instead of a logarithm. The limits \(\lambda\to0\) and \(\beta\to0\) do not commute.

As a numerical example take the round values \(m_1=3\) GeV, \(m_2=1\) GeV and \(\lambda=10^{-4}\) GeV. The pseudothreshold is at \(s=4\ \mathrm{GeV}^2\), where \(C_0=-3.2203\ \mathrm{GeV}^{-2}\), and the threshold is at \(16\ \mathrm{GeV}^2\). At \(s=-10\ \mathrm{GeV}^2\), \(x=0.15354\) and \(C_0=-1.9490\ \mathrm{GeV}^{-2}\). At \(s=10\ \mathrm{GeV}^2\), \(x=i\) and \(C_0=-4.9303\ \mathrm{GeV}^{-2}\), real although several of the terms in \(T\) are complex. Gauss–Legendre integration of the two-parameter integral with the photon mass kept throughout shifts these two values by \(-8.06\times10^{-6}\) and \(-3.49\times10^{-5}\ \mathrm{GeV}^{-2}\), the size given by the term linear in \(\lambda\).

At \(s=25\ \mathrm{GeV}^2\), \(\beta=0.65465\), \(X=0.20871\) and \(p=1.37477\) GeV. The terms of \(T\), in the order of the formula and with the first product taken as one term, are

\[
\begin{aligned}
T={}&(-26.736+65.964i)-1.645+0.044+0.603\\
&+(2.421-1.527i)+(1.893-0.211i)=-23.420+64.225i .
\end{aligned}
\]

The prefactor \(-1/(2p\sqrt s)=-0.072739\ \mathrm{GeV}^{-2}\) gives \(C_0=(1.7035-4.6717i)\ \mathrm{GeV}^{-2}\), or \((0.663-1.819i)\times10^{-31}\ \mathrm{m}^2\) after multiplication by \((\hbar c)^2\). The cut formula yields the same imaginary part, \(-\pi\times10.2218/(1.37477\times5)=-4.6717\) in \(\mathrm{GeV}^{-2}\).

The real part is positive here but negative close to threshold. For \(\beta=0.1\) the expansion gives

\[
\mathrm{Re}\,C_0\simeq-\frac{\pi^2}{4(0.1)(3)}+\frac13\Big[1+\tfrac12\ln(3\times10^8)-\tfrac14\ln3\Big]=-4.73\ \mathrm{GeV}^{-2}.
\]

The Coulomb term \(\pi^2\) in \(T\) competes with \(L\ln X\), which is negative for small \(\lambda\) and grows in size with \(\beta\).

The one-parameter integral \(-\int_0^1du\,\ln(P/\lambda^2)/(2P)\), without the terms that vanish with \(\lambda\), can be evaluated near threshold by Gauss–Legendre quadrature on a \(u\) contour bent so that \(\mathrm{Im}\,P\le0\). In \(\mathrm{GeV}^{-2}\), it gives \(-4.67-41.53i\) at \(\beta=0.1\), against \(-4.73-41.92i\) from the expansion. At \(\beta=0.025\) the two values are \(-29.38-138.57i\) and \(-29.40-138.65i\). The modulus of the difference is 0.39, 0.18 and 0.08 for \(\beta=0.1\), 0.05 and 0.025. It falls by slightly more than half at each step because the neglected terms include \(i\pi\beta\ln(4\mu\beta/\lambda)/(2m_1m_2)\), from the factor \(1-\beta^2\), and the logarithm in this term also decreases. With the same photon mass, the leading form exactly at threshold is \(-1.571\times10^4\ \mathrm{GeV}^{-2}\), finite but far larger in magnitude than these values.

Numbers in the example were calculated in double precision.
